# Capacitance of negative-U interface defects: where the factor of four comes from

**Question**

I am modelling traps at an oxide/semiconductor interface. Each defect can hold zero, one or two electrons, and I want its equilibrium contribution to the capacitance. For a single-electron level I find a peak of $q^2N/4k_BT$, with $N$ the number of defects per area.

For the two-electron defect I have two arguments that disagree. If the electrons enter as a pair, I can replace $q$ by $2q$, which makes the peak four times as high. But the defect takes up only two electrons instead of one, so I would expect twice the capacitance. My supervisor says that the factor is four if the correlation energy is "strongly negative". How negative is that, what happens in between, and how can a pair enter at all if the one-electron state is hardly ever occupied? Would I see the factor in a measurement on, say, an In$_2$O$_3$ capacitor?

**Answer**

Both arguments are sound, but they concern different quantities. The factor two belongs to the area under the capacitance curve and the factor four to its height. They agree because the pair's curve is half as wide. The calculation below shows this, and also shows when it fails.

**Model and sign convention**

I use atomic units, so the electron charge is $-1$, and I write $T$ for $k_BT$. A defect with $n$ electrons has energy

$$E_0=0,\qquad E_1=\epsilon,\qquad E_2=2\epsilon+U .$$

Take two defects with one electron each and move one electron across, leaving one defect empty and one doubly filled. The energy changes by $E_0+E_2-2E_1=U$. The bare Coulomb repulsion makes $U$ positive, but $U$ here also includes the relaxation of the surrounding atoms in each charge state, and that can make it negative. Single occupation is then unfavourable.

The defects are identical and independent, and in equilibrium with the electrons of the semiconductor. Let $\mu$ be the chemical potential measured from the band edge at the interface, to which the defect levels are tied. Raising the surface potential by $d\phi$ lowers the levels by $d\phi$, so $d\mu=d\phi$. The trap charge per area is $Q=N(\text{const}-\langle n\rangle)$, and the trap capacitance is

$$C=-\frac{dQ}{d\phi}=N\frac{d\langle n\rangle}{d\mu}.$$

In ordinary units the right side carries a factor $q^2$.

**Capacitance measures fluctuation**

Let $g_n$ be the number of microstates with $n$ electrons; one orbital with spin has $g_0,g_1,g_2=1,2,1$. The probabilities are

$$p_n=\frac{w_n}{Z},\qquad w_n=g_n e^{(n\mu-E_n)/T},\qquad Z=w_0+w_1+w_2 .$$

Since $dw_n/d\mu=nw_n/T$, we have $dZ/d\mu=Z\langle n\rangle/T$, and the quotient rule gives $dp_n/d\mu=p_n(n-\langle n\rangle)/T$. Multiply by $n$ and sum:

$$C=\frac{N}{T}\left(\langle n^2\rangle-\langle n\rangle^2\right).$$

For a single-electron level filled with probability $p$, $n^2=n$, so the variance is $p-p^2=\tfrac14-(p-\tfrac12)^2$. Its largest value is $\tfrac14$, which is your peak $N/4T$. The degeneracy of the level shifts the peak but does not change its height.

If a defect could only be empty or hold two electrons, the variance would be $4p(1-p)$, with maximum 1. That is your $q\to2q$ argument. What remains is the effect of the state $n=1$.

**The full curve**

Choose the centre $\mu_0$ where the empty and doubly filled states are equally likely, $w_0=w_2$. Taking the logarithm,

$$\mu_0=\epsilon+\frac U2+\frac T2\ln\frac{g_0}{g_2}.$$

Now write $\mu=\mu_0+Tx$. By the choice of $\mu_0$, $w_2=g_0e^{2x}$. For one electron,

$$w_1=g_1e^{(\mu_0-\epsilon)/T}e^x=g_1\sqrt{\frac{g_0}{g_2}}\,e^{U/2T}e^x .$$

Dividing all three weights by $g_0e^x$ leaves the probabilities unchanged and gives

$$w_0:w_1:w_2=e^{-x}:2a:e^{x},\qquad a=\frac{g_1}{2\sqrt{g_0g_2}}\,e^{U/2T}.$$

For the spin weights, $a=e^{U/2T}$. The mean occupation is

$$\langle n\rangle=\frac{2a+2e^x}{2\cosh x+2a}=1+\frac{\sinh x}{\cosh x+a},$$

where the last step uses $e^x=\cosh x+\sinh x$. Differentiate with respect to $x$:

$$\frac{d\langle n\rangle}{dx}=\frac{\cosh x(\cosh x+a)-\sinh^2x}{(\cosh x+a)^2}.$$

Because $\cosh^2x-\sinh^2x=1$ and $d\mu=T\,dx$,

$$C=\frac NT\,F,\qquad F=\frac{1+a\cosh x}{(\cosh x+a)^2}.$$

**Height of the peak for any U**

Put $c=\cosh x\ge1$. Then

$$\frac{dF}{dc}=\frac{a(c+a)-2(1+ac)}{(c+a)^3}=\frac{a^2-2-ac}{(c+a)^3}.$$

The numerator decreases with $c$, and at $c=1$ it equals $(a-2)(a+1)$. There are two cases.

If $a\le2$, $F$ falls as soon as $c$ exceeds 1. There is one peak, at $x=0$, with $F=(1+a)/(1+a)^2=1/(1+a)$.

If $a>2$, the maximum lies at $c=a-2/a$, which exceeds 1. This means two peaks, at $\pm x$. There $1+ac=a^2-1$ and $c+a=2(a^2-1)/a$, so $F=a^2/[4(a^2-1)]$.

Dividing by the single-electron value $\tfrac14$, at the same $N$ and $T$, gives the ratio of peak heights:

$$R=\frac{4}{1+a}\quad(a\le2),\qquad R=\frac{a^2}{a^2-1}\quad(a>2).$$

Both expressions give $4/3$ at $a=2$. For spin weights the peak splits at $U=2T\ln2$, which is 0.036 eV at 300 K.

**Three regimes, and what "strongly negative" means**

*Large negative $U$.* Here $a\to0$ and $F\to1/\cosh^2x$, so $R\to4$. Half height is reached at $\cosh x=\sqrt2$. The single-electron curve is $1/[4\cosh^2(y/2)]$, with $y$ the distance from its own peak in units of $T$, and reaches half height at $\cosh(y/2)=\sqrt2$. The pair's curve is therefore half as wide. The area under any of these curves is

$$\int C\,d\mu=N\left[\langle n\rangle_{\mu\to\infty}-\langle n\rangle_{\mu\to-\infty}\right],$$

which is $2N$ for the pair and $N$ for the single level. Twice the area in half the width, with the same shape, is four times the height.

*$U=0$.* With spin weights $a=1$, and $F=1/(1+\cosh x)=1/[2\cosh^2(x/2)]$. This is twice the single-electron curve at every $x$, as it must be for two independent spin states. Your expectation of a doubled capacitance is right here.

*Large positive $U$.* The electrons enter one after the other. To look at the upper peak, set $e^x=2ae^y$ with $a\gg1$. Then $\cosh x\approx ae^y$ and

$$F\approx\frac{a^2e^y}{a^2(1+e^y)^2}=\frac{1}{4\cosh^2(y/2)},$$

an ordinary single-electron peak. The lower one follows by symmetry, and $R\to1$.

How negative is negative enough? At the centre, $p_1=2a/(2+2a)=a/(1+a)$, so

$$R=4(1-p_1)\qquad(a\le2).$$

The relative shortfall from four is the probability of finding one electron. For a shortfall of 1%, $a=1/99$, which with spin weights needs $U=-2T\ln99=-0.238$ eV at 300 K. A value of $-0.1$ eV gives $R=3.49$.

**A worked case: an In$_2$O$_3$ capacitor**

The oxygen vacancy in In$_2$O$_3$ is a natural candidate for a defect with zero, one or two electrons. I do not claim that it has the numbers used here: I choose $U=-0.30$ eV, a pair level $\mu_0$ at 0.40 eV below the conduction-band edge, and $N=10^{11}$ cm$^{-2}$. At 300 K, $k_BT=0.02585$ eV. With spin weights,

$$a=e^{-0.30/(2\times0.02585)}=0.0030 .$$

The scale of the capacitance is $q^2N/k_BT=0.620$ µF/cm², hence

$$C_{\rm single}=\frac{0.620}{4}=0.155,\qquad C_{\rm pair}=\frac{0.620}{1.003}=0.618\ \text{µF/cm}^2 .$$

The latter is 6.18 fF/µm². The ratio is 3.99, and the full widths at half height are 46 and 91 meV for pair and single level.

**How the pair enters**

I assume that the electrons pass through $n=1$, one at a time. That state is short-lived: an electron captured by an empty defect usually leaves again before a second one arrives. In the other direction, a full defect rarely emits its first electron. The exchange is therefore slow both ways.

Let $c_n$ be the capture coefficient per open spin channel, $n_s$ the free-electron density at the interface, and $k=c_nn_s$. An empty defect captures at rate $2k$, a singly filled one at rate $k$. In equilibrium each step must balance its reverse. At $\mu_0$, with $p_0:p_1:p_2=1:2a:1$, the emission rates are therefore

$$1\to0:\ 2k\frac{p_0}{p_1}=\frac ka,\qquad 2\to1:\ k\frac{p_1}{p_2}=2ak .$$

With $p_1=1-p_0-p_2$, small deviations from equilibrium obey

$$\delta\dot p_0=-\left(2k+\frac ka\right)\delta p_0-\frac ka\,\delta p_2,\qquad \delta\dot p_2=-k\,\delta p_0-(k+2ak)\,\delta p_2 .$$

The two decay rates have the sum $k(3+1/a+2a)$ and the product

$$k^2\left[\left(2+\frac1a\right)(1+2a)-\frac1a\right]=4k^2(1+a).$$

For small $a$ one rate is far larger than the other, so the slow one is nearly the product divided by the sum. Since $1+3a+2a^2=(1+a)(1+2a)$,

$$\lambda_{\rm slow}\approx\frac{4a(1+a)k}{1+3a+2a^2}=\frac{4ak}{1+2a}.$$

The factor $a$ that brings the peak close to four also slows the defect down.

With a capture cross-section of $10^{-15}$ cm² and an electron mass of $0.2\,m_e$, both rough, $k=1.12\times10^4$ s$^{-1}$. The slow rate is then 134 s$^{-1}$, and dividing by $2\pi$ gives a corner frequency of 21 Hz at fixed surface potential. In terms of energy, the first electron leaving a full defect must climb $-(\epsilon+U)=0.55$ eV to the band edge, although the pair level is only 0.40 eV deep.

At the pair level, the three-state rate equation with a small alternating surface potential gives 99.8% of the equilibrium trap capacitance at 1 Hz, but 0.34% at 1 kHz and 0.08% at 1 MHz. The value at 1 kHz is more than the slow process alone would leave, about $(21.4/1000)^2=0.05\%$. The rest comes from fast exchange between $n=0$ and $n=1$ while $p_2$ stays frozen. Its variance is $p_0p_1/(p_0+p_1)=a/[(1+a)(1+2a)]$. Relative to the equilibrium value $1/(1+a)$ this is $a/(1+2a)=0.30\%$. By 1 MHz that exchange lags too, since its rate is about $k/a=3.7\times10^6$ s$^{-1}$, or 0.6 MHz after division by $2\pi$.

So at room temperature this defect needs a quasi-static measurement. In a conventional 1 MHz curve the trap capacitance is nearly absent. If the bias is swept slowly enough, the trap charge still shows, but as a stretch of the curve along the voltage axis, by $2qN/C_{\rm ox}\approx0.04$ V in all for the oxide capacitance $C_{\rm ox}$ given below.

**What the gate sees**

The gate voltage drops partly across the oxide. If the surface potential changes by $d\phi$, the gate charge changes by $dQ_g=(C_s+C)\,d\phi$, with $C_s$ the space-charge capacitance of the semiconductor, and the gate voltage by $dV=d\phi+dQ_g/C_{\rm ox}$. Dividing by $dQ_g$,

$$\frac1{C_{\rm gate}}=\frac1{C_{\rm ox}}+\frac1{C_s+C}.$$

I take a relative permittivity of 9 for oxide and semiconductor alike. For a 10 nm oxide, $C_{\rm ox}=0.797$ µF/cm². With $10^{17}$ donors per cm³ and the surface held at the pair level, $C_s=0.147$ µF/cm². At that same surface potential the gate capacitance is 0.124 µF/cm² without traps, 0.219 with single-electron traps and 0.390 with pairs. The raw increments have the ratio

$$\frac{0.390-0.124}{0.219-0.124}\approx2.8 .$$

To recover the factor close to four, invert the circuit:

$$C=\frac{C_{\rm ox}C_{\rm gate}}{C_{\rm ox}-C_{\rm gate}}-C_s .$$

Here $C_s$ must be taken at the surface potential of the measured point, not at a fixed gate voltage. Since $dQ_g=C_{\rm gate}\,dV$, changes in surface potential follow from the equilibrium curve by adding up $d\phi=(1-C_{\rm gate}/C_{\rm ox})\,dV$. The starting value must be known separately.

**Defects that are not identical**

Suppose the levels are spread with a distribution $P(\mu_0)$ much wider than $T$. Each defect's curve is then narrow compared with $P$, and only its area counts: $C\approx2NP(\mu)$ for pairs and $NP(\mu)$ for single levels. With the same spread for both, the ratio falls from four to two. This can happen early, because the pair's curve is narrow. A Gaussian spread with a standard deviation of 50 meV already brings the ratio down to 2.4 in our example.

Charged neighbours cause a spread of their own. I estimated it by placing defects at random, half of them full and neutral and half empty with charge $+2$, frozen and uncorrelated, none closer than 1 nm to the defect considered, and including their images in the gate. The potential at a defect then has a standard deviation of 23 meV. This depends on the cutoff: it is about 30 meV for 0.3 nm and 19 meV for 2 nm. The pair peak keeps 85% of its height. Single-electron traps, whose charge is 0 or 1, produce half the potential and keep 97%. The ratio becomes 3.5. Real neighbours respond to each other: charged defects avoid one another, so the potential at a defect lies below the plane average that the circuit inversion removes. This effect is of the same order and raises the extracted capacitance. The estimate therefore shows only how large the interaction is, and does not fix even the sign of the change in peak height.

Within this estimate the contributions of independent neighbours add in variance, so the spread grows as $\sqrt N$. At $10^{12}$ cm$^{-2}$ it would be about 70 meV for pairs and half that for single levels. For frozen neighbours with both spreads much wider than $T$, the pair has twice the area but also twice the width, and the ratio tends to one, not two. That limit does not carry over to neighbours that respond, which skew the curve and can raise its peak. What does carry over is that at such densities the interaction exceeds $T$ and the defects are no longer independent, so the formulas above need a low trap density.

**How close is this to a real device?**

The permittivity, mass and cross-section are rough typical values. The donor density is low for In$_2$O$_3$, which is often more strongly n-type, and its surface tends to accumulate electrons. The gate must first deplete that layer before the surface reaches a level 0.40 eV below the band edge. At that point the depletion layer of the example is about 54 nm deep, and the value of $C_s$ needs a semiconductor film at least about 80 nm thick, so that a neutral region remains behind the depletion layer. A trap density of $10^{11}$ cm$^{-2}$ describes a good interface; many oxide interfaces have more.

The assumptions most at risk are equilibrium and identical levels. For the numbers above, measuring at 1 kHz removes more than 99% of the trap signal at the pair level, and a 50 meV spread lowers the ratio from 3.99 to 2.4. The exchange rate is itself uncertain: for small $a$ it is set by the step between $n=1$ and $n=2$, since exchange between $n=0$ and $n=1$ is much faster. A singly filled defect, still positively charged, may capture its second electron faster than I assumed, while a barrier to atomic relaxation would slow this capture.

Heating helps with the speed. At 450 K, with $U$, the pair depth and the cross-section held fixed, the corner frequency rises to about 56 kHz. The ratio falls only to 3.92, the same as for $U=-0.2$ eV at 300 K, because $U/T$ is the same. The prefactor $N/T$ of both peaks, however, drops by a third.

Three further effects are small in this example. Degeneracy of the bulk electrons changes the relation between their density and $e^{\mu/T}$ by about 1.6%. The oxide field is 0.13 MV/cm, far below the several MV/cm, roughly, at which good oxides break down. Tunnelling from a trap to the gate, estimated with a flat 2.0 eV oxide barrier above the band edge, a mass of $0.3\,m_e$ and $10^{13}$ attempts per second, has a rate of order $10^{-25}$ s$^{-1}$, negligible beside 134 s$^{-1}$.

So your supervisor's factor is the limit for the trap capacitance itself, at $-U\gg k_BT$, in equilibrium and with level spreads well below $k_BT$. The numerical output below lists the values for this example.

## Computed results

```
temperature 300 K, kT = 0.02585 eV
correlation energy U = -0.30 eV
pair level below band edge = 0.40 eV
one-electron energy eps = -0.25 eV
depth for first emission from n=2 = 0.55 eV
trap density = 1.0e+11 cm^-2
a = 0.00302 (no unit)
probability of n=1 at centre = 0.00301
q^2 N/kT = 0.6197 uF/cm^2
single-level peak = 0.1549 uF/cm^2
pair peak = 0.6179 uF/cm^2 = 6.179 fF/um^2
peak ratio = 3.9880
full width, pair = 45.7 meV
full width, single = 91.1 meV
peak ratio at U = -0.3 eV: 3.9880
peak ratio at U = -0.2 eV: 3.9181
peak ratio at U = -0.1 eV: 3.4948
peak ratio at U = +0.0 eV: 2.0000
peak ratio at U = +0.1 eV: 1.0213
peak ratio at U = +0.3 eV: 1.0000
peak splits above U = 0.0358 eV
ratio within 1% of 4 below U = -0.238 eV
relative permittivity = 9.0, oxide = 10 nm
donors = 1.0e+17 cm^-3, mass = 0.20 m_e
band density Nc = 2.24e+18 cm^-3
oxide capacitance = 0.7969 uF/cm^2
space-charge capacitance = 0.1474 uF/cm^2
gate capacitance, no traps = 0.1244 uF/cm^2
gate capacitance, single = 0.2192 uF/cm^2
gate capacitance, pair = 0.3904 uF/cm^2
ratio of raw gate increments = 2.806
capture cross-section = 1.0e-15 cm^2
capture rate c n_s = 1.118e+04 1/s
slow rate = 134.2 1/s
corner frequency = 21.4 Hz
trap signal at 1e+00 Hz / equilibrium = 9.98e-01
trap signal at 1e+03 Hz / equilibrium = 3.42e-03
trap signal at 1e+06 Hz / equilibrium = 7.74e-04
ratio with 0.05 eV level spread = 2.427
neighbour potential, std = 22.8 meV
pair peak kept with neighbours = 0.847
single peak kept with neighbours = 0.971
ratio with neighbours = 3.479
ratio at 450 K = 3.918
corner at 450 K = 5.59e+04 Hz
bulk degeneracy correction = 0.0158
oxide field = 0.129 MV/cm
oxide barrier = 2.0 eV, mass = 0.30 m_e
tunnelling attempt rate = 1e+13 1/s
tunnelling rate to gate = 1.7e-25 1/s
```
